# Why HfO2 can scatter channel electrons more than SiO2

**Why can an HfO2 gate oxide scatter the electrons of a silicon channel more strongly at room temperature than SiO2 does, though the electrons never enter the oxide? Is it because HfO2 has soft phonons that are highly occupied, or because its lattice is a stronger dielectric?**

Both causes act, but each needs care. For equal dielectric coupling $C$, defined below, the phonon number overstates the effect of softness, because the squared matrix element also carries a factor $\hbar\omega$ that partly cancels it. Softening a mode can, however, raise $C$ as well. And a "stronger dielectric" must be judged by a mode's contribution $f$ to the static permittivity, not its spectral weight $f\omega_{TO}^2$.

**How does a vibration in the oxide reach the channel?**

Polar vibrations of the oxide carry an electric field that leaks into the silicon and decays as $e^{-qz}$, where $q$ is the wave number along the interface. Let the oxide fill $z<0$, with

$$\varepsilon(\omega)=\varepsilon_\infty+\sum_i\frac{f_i\omega_i^2}{\omega_i^2-\omega^2},$$

where $\omega_i$ are the transverse optical frequencies. Damping and retardation are neglected, and silicon has constant permittivity $\varepsilon_s$. This $\varepsilon(\omega)$ follows from ionic polarizations obeying $\ddot P_i+\omega_i^2P_i=\varepsilon_0f_i\omega_i^2E$.

Near the interface the potential is $\phi\,e^{iqx-q|z|}$, and in the oxide $P_i=-\nabla(\chi_ie^{iqx+qz})$. Continuity of the normal displacement at $z=0$ reads

$$\varepsilon_0\varepsilon_sq\phi=-\varepsilon_0\varepsilon_\infty q\phi-q\sum_i\chi_i
\;\Rightarrow\;\phi=-\frac{\sum_i\chi_i}{\varepsilon_0a},\qquad a=\varepsilon_s+\varepsilon_\infty .$$

Insert this in the equation of motion, with $\chi_i=s_iu_i$ and $s_i=\sqrt{f_i}\,\omega_i$:

$$\ddot u_i=-\sum_jD_{ij}u_j,\qquad D_{ij}=\omega_i^2\delta_{ij}+\frac{s_is_j}{a}.$$

The eigenvalues $\omega_j^2$ of $D$, with unit eigenvectors $v_j$, are the interface modes. Dividing the eigenvalue equation by $\omega_i^2-\omega^2$, multiplying by $s_i$ and summing gives $\varepsilon_s+\varepsilon(\omega)=0$.

**How strong is the coupling of one phonon?**

The kinetic energy density of the ions is $|\dot P_i|^2/(2\varepsilon_0s_i^2)$. Since $|\nabla e^{iqx+qz}|^2=2q^2e^{2qz}$, whose integral over $z<0$ is $q$, each wave vector has kinetic energy $\tfrac12(Aq/\varepsilon_0)|\dot u|^2$ for interface area $A$. This is an oscillator of mass $Aq/\varepsilon_0$, with squared one-phonon amplitude $\hbar\varepsilon_0/(2Aq\omega_j)$. Multiplying by $e^2(s\cdot v_j)^2/(\varepsilon_0a)^2$ gives

$$|M_j|^2=\frac{e^2\hbar\omega_jC_j}{2\varepsilon_0qA}\,e^{-2qz},\qquad C_j=\frac{(s\cdot v_j)^2}{a^2\omega_j^2}.$$

Absorption multiplies this by the phonon number $n_j$, emission by $n_j+1$.

**What fixes the coupling $C_j$?**

Completeness of the eigenvectors gives two sum rules. The first is $\sum_jC_j\omega_j^2=s\cdot s/a^2=\sum_if_i\omega_i^2/a^2$. The second is $\sum_jC_j=s^TD^{-1}s/a^2$. To evaluate it, solve $Dy=s$, which gives $y_i=(s_i/\omega_i^2)(1-s\cdot y/a)$. With $F=\sum_if_i$ this means $s\cdot y=F(1-s\cdot y/a)$, so $s\cdot y=aF/(a+F)$ and

$$\sum_jC_j=\frac{F}{a(a+F)}=\frac1{\varepsilon_s+\varepsilon_\infty}-\frac1{\varepsilon_s+\varepsilon(0)}.$$

The coupling grows with static strength but saturates at $1/a$, because a highly polarizable oxide screens its own field. For a single mode of fixed spectral weight $\Omega^2=f\omega_{TO}^2$,

$$C=\frac{\Omega^2}{a^2(\omega_{TO}^2+\Omega^2/a)},$$

so softening the mode raises its coupling. Softness is thus one source of the large static permittivity, besides setting the occupation.

**How do coupling and temperature combine in a scattering rate?**

Take one isotropic parabolic subband of mass $m$, nondegenerate and unscreened, with phonons in equilibrium. Suppose the electrons keep a drifted Maxwellian, $f_k=f^0_k(1+\hbar k_xv/kT)$.

Let $P_{kk'}=f_k^0W_{kk'}$ be the equilibrium flux from $k$ to $k'$. Detailed balance makes it symmetric. Averaging the momentum loss over both labellings of $k,k'$ therefore gives

$$\frac{n_smv}{\tau}=\frac1{2A}\sum_{kk'}\hbar(k_x-k_x')\,P_{kk'}\frac{\hbar(k_x-k_x')v}{kT}.$$

By isotropy $(k_x-k_x')^2$ becomes $q^2/2$. Emission contributes as much as absorption, since each is the reverse of the other, so we keep absorption and double it. With $\sum_kf^0_k=n_sA$,

$$\frac1{\tau_j}=\frac{\hbar^2}{2mkT}\sum_qq^2\,\frac{2\pi}{\hbar}|M_j|^2n_j\,\langle\delta(E_{k+q}-E_k-\hbar\omega_j)\rangle .$$

The energy gain is $E_q+\hbar^2k_\parallel q/m$, with $E_q=\hbar^2q^2/2m$. As $k_\parallel$ is Gaussian with variance $mkT/\hbar^2$, the gain has variance $2E_qkT$. Define $q_T=\sqrt{2mkT}/\hbar$, $u=q/q_T$ and $x=\hbar\omega_j/kT$. Then $E_q=kTu^2$ and

$$\langle\delta\rangle=\frac{1}{2\sqrt\pi\,kT\,u}\exp\!\left[-\frac{(x-u^2)^2}{4u^2}\right].$$

Place the electrons at the interface first, $z=0$. With $\sum_q\to A\int q\,dq/2\pi$ and $\hbar^2q_T^2=2mkT$, the constants combine to

$$\frac1{\tau_j}=RC_j\frac{xn_j}{2}\int_0^\infty u\,e^{-(x-u^2)^2/4u^2}du,\qquad R=\frac{e^2q_T}{2\sqrt\pi\,\varepsilon_0\hbar}.$$

The exponent equals $x/2-x^2/4u^2-u^2/4$. Setting $u^2=xe^w$ turns the last two terms into $-(x/2)\cosh w$, and the integral becomes $e^{x/2}xK_1(x/2)$, where $K_1$ is the modified Bessel function. Since $n_je^{x/2}=1/[2\sinh(x/2)]$,

$$\boxed{\frac1\tau=R\sum_jC_jH(x_j),\qquad H(x)=yK_1(y)\,\frac{y}{\sinh y},\quad y=\frac x2.}$$

**What does $H$ say about softness?**

Both factors of $H$ decrease: $(yK_1)'=-yK_0<0$, and $y/\sinh y$ falls because $\tanh y<y$. So at equal $C$ the softer mode scatters more. But $H\to1$ as $x\to0$: although $n\approx1/x$ diverges, the factor $\hbar\omega$ in $|M|^2$ cancels the divergence. For a hard mode, $H\approx\sqrt{2\pi}\,y^{3/2}e^{-x}$, which is frozen out.

**What are the numbers at 300 K?**

The oxide parameters are rough typical values. HfO2 has $\varepsilon_\infty=5$, $f=(15.5,\,1.5)$ and transverse modes at 12 and 48 meV. SiO2 has $\varepsilon_\infty=2.5$, $f=(0.85,\,0.55)$ and modes at 56 and 138 meV. With $\varepsilon_s=11.7$ and $m=0.19\,m_0$, $q_T=0.359$ nm⁻¹ and $R=2784.5$ ps⁻¹.

| Interface mode | Energy (meV) | $n$ | $C$ | $H$ |
|---|---:|---:|---:|---:|
| HfO2, 1 | 16.3 | 1.139 | 0.02472 | 0.896 |
| HfO2, 2 | 50.2 | 0.167 | 0.00548 | 0.527 |
| SiO2, 1 | 57.6 | 0.121 | 0.00364 | 0.455 |
| SiO2, 2 | 140.7 | 0.004 | 0.00268 | 0.055 |

The rates at the interface are

$$\text{HfO}_2:\;2784.5\,(0.02472\times0.896+0.00548\times0.527)\approx69.7\ \text{ps}^{-1},$$
$$\text{SiO}_2:\;2784.5\,(0.00364\times0.455+0.00268\times0.055)\approx5.0\ \text{ps}^{-1}.$$

Their ratio, 13.9, is the product of a dielectric factor and a thermal factor. The ratio of $\sum C$ is $0.03021/0.00632=4.78$. The ratio of the coupling-weighted mean $H$ is $0.829/0.285=2.91$.

Neither factor is as large as the raw quantity behind it. The static strengths $\sum f$ differ by 12.1, but the larger $\varepsilon_\infty$ of HfO2 and its stronger ionic self-screening together reduce this to 4.78. The first-mode occupations differ by 9.4, but $\hbar\omega n$ differs by 2.7 and $H$ by 2.0. The last reduction occurs because $H/(xn)=ye^yK_1(y)$ is larger for the harder mode, whose phonons transfer more momentum.

**Which property of HfO2 would have to change to remove the effect?**

In this parameter set the spectral weights $\sum f\omega_{TO}^2$ are 5688 meV² for HfO2 and 13140 meV² for SiO2, so a larger weight is not needed for stronger scattering. The ordering should not be read as a property of the materials. For isotropic charges the weight equals $\sum_\kappa Z_\kappa^{*2}e^2/(\varepsilon_0M_\kappa V)$. With 34.6 Å³ per formula unit, 5688 meV² corresponds to an Hf effective charge of only 2.7, while the formal charge 4 already gives about 12 900 meV². The two-mode set probably puts too much of the static strength at low energy, so the following test describes the model, not every HfO2 film. Now move the 12 meV mode to 56 meV at fixed spectral weight, holding all else. Its $f$ drops from 15.5 to 0.71, $\sum C$ from 0.0302 to 0.0070, and mean $H$ from 0.83 to 0.49. The HfO2 interface rate falls to 14% of its value, which is still 1.9 times that of SiO2. Within this parameter set, hardening this one mode removes most of the effect, and it does so through both factors.

**What changes when the electrons sit at their real depth?**

Take the trial density $\tfrac12b^3z^2e^{-bz}$. Averaging $e^{-qz}$ over it gives $(1+q/b)^{-3}$, so the rate integrand gains $(1+q/b)^{-6}$. In a surface field $F_s$ the trial energy is $\hbar^2b^2/8m_z+3eF_s/b$, which is least at $b^3=12m_zeF_s/\hbar^2$. For $F_s=0.5$ MV/cm and $m_z=0.916\,m_0$, $b=1.93$ nm⁻¹ and the mean depth $3/b$ is 1.55 nm.

The rates become 15.0 and 0.77 ps⁻¹. With $\mu=e\tau/m$, the mobilities limited by remote phonons alone are about **620 cm²/Vs for HfO2 and 12 000 cm²/Vs for SiO2**. The ratio rises to 20, because absorbing a harder phonon favours larger $q$, where the field decays faster.

**When does this comparison fail?**

Temperature matters. The interface ratio is 176 at 100 K and 10 at 400 K. The 100 K value holds only for undamped modes: when the SiO2 modes are nearly frozen out, even a weak low-energy tail from damping can add noticeably to their small rate and lower the ratio. In the high-temperature limit of the formula every $H$ tends to 1 and the ratio tends to 4.78. Near 12 meV the soft-mode energy matters little at fixed $f$: 10 or 15 meV gives 14.3 or 13.3. Further away it matters. At 35 meV, where the spectral weight (about 22 000 meV²) corresponds to an Hf charge near 5.3, the ratio is 8.6 at the interface and 9.4 at depth.

The golden rule is marginal for HfO2. The momentum-loss rates give $\hbar/\tau=46$ meV at the interface and 10 meV at depth, and the total scattering rate at depth, about 41 ps⁻¹, corresponds to 27 meV. These are comparable with or larger than the 16 meV phonon energy, so collisional broadening, neglected here, makes the HfO2 values estimates.

The drifted Maxwellian is another strong assumption. Solving the linearized Boltzmann equation with remote phonons alone, their energies rounded to 1 meV, gives 765 cm²/Vs for HfO2 and 38 000 cm²/Vs for SiO2, a ratio of 49. A likely reason, not tested separately, is that slow electrons under SiO2 cannot emit a phonon and rarely absorb one, so they carry an unusually large drift. The ratio of 20 therefore presumes that other collisions keep the distribution close to a drifted Maxwellian.

**How close is this to a real transistor?**

The example describes a weakly filled channel, $2\times10^{11}$ cm⁻², with HfO2 directly on silicon. A surface field of 0.5 MV/cm needs a total charge of $3.2\times10^{12}$ cm⁻², so nearly all of it is depletion charge, which implies a doping near $7\times10^{17}$ cm⁻³. Strong inversion has roughly $10^{12}$ to $10^{13}$ cm⁻², and an HfO2 gate stack may include a thin SiO2 layer next to the silicon. At fixed surface field, screening estimated at the bare phonon energies lowers the ratio from 20 to 17 at the example's density and to 12 at $10^{12}$ cm⁻². Coupled plasmon-phonon modes are left out, so these figures should not be extrapolated to strong inversion. A triangular-well estimate puts 78% of the electrons in the lowest subband, so the one-subband picture is also approximate.

Under an ideal metal gate, with both oxides 3 nm thick rather than matched in capacitance, the ratio is 18. Inserting 0.8 nm of SiO2 beneath the 3 nm of HfO2 raises the remote-phonon mobility from about 650 to 1700 cm²/Vs. The rate is then still 6.8 times that of the gated 3 nm SiO2 film. These are model values for one mechanism. Measured mobility also contains silicon phonons, interface roughness and charged defects, so it need not show the same ratio. Further values are in the numerical output below.

## Values computed for the example and the checks

```
Temperature 300 K; kT 25.85 meV; Si permittivity 11.7
In-plane mass 0.19 m0; normal mass 0.916 m0; valleys 2
Surface field 0.5 MV/cm; density 2.0e+11 cm^-2
Thermal wave number q_T 0.3591 1/nm; rate scale R 2784.5 1/ps
Shape b 1.932 1/nm; mean depth 1.553 nm
Depth factor at q_T: trial 0.5997, Airy 0.6065
HfO2: eps_inf 5.0, f [15.5, 1.5], TO [12.0, 48.0] meV, eps(0) 22.00
HfO2 mode 1: E 16.29 meV, n 1.1392, E*n/kT 0.7178, C 0.024724, H 0.8957
HfO2 mode 2: E 50.23 meV, n 0.1672, E*n/kT 0.3249, C 0.005483, H 0.5271
HfO2: sum C 0.030207, mean H 0.8288, sum f*TO^2 5688 meV^2
HfO2 at interface: rate 69.708 1/ps, mobility 132.8 cm2/Vs
HfO2 with depth: rate 14.982 1/ps, mobility 617.9 cm2/Vs
HfO2 true Boltzmann, with depth: mobility 764.5 cm2/Vs
SiO2: eps_inf 2.5, f [0.85, 0.55], TO [56.0, 138.0] meV, eps(0) 3.90
SiO2 mode 1: E 57.58 meV, n 0.1209, E*n/kT 0.2692, C 0.003636, H 0.4552
SiO2 mode 2: E 140.68 meV, n 0.0044, E*n/kT 0.0237, C 0.002684, H 0.0551
SiO2: sum C 0.006320, mean H 0.2853, sum f*TO^2 13140 meV^2
SiO2 at interface: rate 5.021 1/ps, mobility 1843.8 cm2/Vs
SiO2 with depth: rate 0.766 1/ps, mobility 12080.1 cm2/Vs
SiO2 true Boltzmann, with depth: mobility 37828.1 cm2/Vs
HfO2/SiO2 static strength sum f: 12.14
HfO2/SiO2 first-mode occupation: 9.43
HfO2/SiO2 dielectric factor sum C: 4.780
HfO2/SiO2 thermal factor mean H: 2.905
HfO2/SiO2 rate at interface: 13.88
HfO2/SiO2 rate with depth: 19.55
HfO2/SiO2 true Boltzmann rate: 49.48
HfO2 soft TO moved to 56 meV at fixed f*TO^2: f 0.712, sum C 0.007003, mean H 0.4919
That change multiplies the HfO2 interface rate by 0.1376
Interface rate ratio at 100 K: 176.37
Interface rate ratio at 400 K: 10.36
Interface rate ratio, soft TO 10 meV at fixed f: 14.27
Interface rate ratio, soft TO 15 meV at fixed f: 13.25
Density 2.0e+11 cm^-2, screened/bare rate: HfO2 0.871, SiO2 0.978; screened ratio 17.42
Density 2.0e+11 cm^-2, Pauli-blocked/bare rate: HfO2 0.986, SiO2 0.996
Density 1.0e+12 cm^-2, screened/bare rate: HfO2 0.553, SiO2 0.875; screened ratio 12.35
Density 1.0e+12 cm^-2, Pauli-blocked/bare rate: HfO2 0.930, SiO2 0.979
Share of electrons in lowest subband (triangular well): 0.781
3 nm oxide and ideal metal gate, mobility: HfO2 649.2, SiO2 11616.7 cm2/Vs; rate ratio 17.89
0.8 nm SiO2 + 3 nm HfO2 + metal: mobility 1716.2 cm2/Vs; rate/gated SiO2 rate 6.77
Oxide field: HfO2 0.266, SiO2 1.500 MV/cm
```
